**Inverse participation ratio of two equal, distant defects**

The program examines P/P0 = (Δ² + 2t²)/(Δ² + 4t²), where P is the integral of ψ⁴, P0 its value for one defect, Δ the site-energy difference and t the coupling. A radial finite-difference solution supplies P0, the decay rate κ and the tail amplitude A, from which t = 2πA²e^(−κR)/(mR) in atomic units, with R the separation and m the effective mass. A separate three-dimensional diagonalization in Gaussian functions asserts this coupling within 5% and the halving of P within 0.02 of one half at 1.2, 1.6 and 2.0 nm. For the 2.0 nm pair it also asserts the field dependence of P, the recovery of P0 by a 45° rotation, the unchanged outer tail, the equal densities of the two mixtures and the transfer of an electron in the time π/(2t). Random sampling and direct minimization test the fraction of resonant pairs and the effect of classical lattice relaxation. The output shows t falling a hundredfold between 1.2 and 2.0 nm while P/P0 stays near one half. A single shallower defect with the same halved P has a clearly slower decay, 3.10 against 5.12 per nm.

## Program and output

```python
"""Result under test: two equal, distant defects with coupling t and site-energy
difference D have eigenstates whose inverse participation ratio (IPR) is
    P/P0 = (D^2 + 2 t^2)/(D^2 + 4 t^2),   P = integral of psi^4,
so P = P0/2 at D = 0 for any t > 0, with no change of the decay rate kappa.
P0: IPR of one defect orbital; R: separation; m: effective mass;
A: tail amplitude in phi = A exp(-kappa r)/r; t = 2 pi A^2 exp(-kappa R)/(m R).
Hartree atomic units are used internally."""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import erf

EV = sc.physical_constants["Hartree energy in eV"][0]
NM = sc.physical_constants["Bohr radius"][0] * 1e9
FIELD_AU = sc.physical_constants["atomic unit of electric field"][0]
TIME_AU = sc.physical_constants["atomic unit of time"][0]
MV_CM = 1e8 / FIELD_AU

# Rough model parameters for an electron trap in a silica-like low-k film
mass = 0.5
binding = 2.0 / EV
width = 0.25 / NM

# One defect: radial finite differences, u(r) = sqrt(4 pi) r phi(r)
step = 0.02
r = step * np.arange(1, 3001)


def radial_orbital(depth):
    diagonal = 1 / (mass * step**2) - depth * np.exp(-(r / width)**2)
    off = np.full(len(r) - 1, -1 / (2 * mass * step**2))
    energy, vec = eigh_tridiagonal(diagonal, off, select="i",
                                   select_range=(0, 0))
    u = np.abs(vec[:, 0]) / np.sqrt(step)
    return energy[0], u, np.sum(u**4 / r**2) * step / (4 * np.pi)


depth = brentq(lambda v: radial_orbital(v)[0] + binding, 0.13, 1.0)
e_single, u_single, P0 = radial_orbital(depth)
kappa = np.sqrt(-2 * mass * e_single)
i_tail = np.argmin(abs(r - 20))
A = u_single[i_tail] * np.exp(kappa * r[i_tail]) / np.sqrt(4 * np.pi)


def coupling(R):
    return 2 * np.pi * A**2 * np.exp(-kappa * R) / (mass * R)


def ipr_ratio(D, t):
    return (D**2 + 2 * t**2) / (D**2 + 4 * t**2)


# Independent three-dimensional calculation in a Gaussian basis
exponents = 0.0015 * 1.8**np.arange(12)
n_exp = len(exponents)


def basis(centres):
    a = np.tile(exponents, len(centres))
    return a, np.repeat(centres, n_exp), (2 * a / np.pi)**0.75


def matrices(centres, field=0.0):
    a, z, norm = basis(centres)
    p = a[:, None] + a
    mu = a[:, None] * a / p
    d2 = (z[:, None] - z)**2
    mid = ((a * z)[:, None] + a * z) / p
    K = np.outer(norm, norm) * np.exp(-mu * d2)
    S = K * (np.pi / p)**1.5
    H = mu * (3 - 2 * mu * d2) * S / mass + field * mid * S
    g = 1 / width**2
    for c in centres:
        H -= depth * K * (np.pi / (p + g))**1.5 * np.exp(
            -p * g / (p + g) * (mid - c)**2)
    return H, S


def evaluate(coef, centres, rho, z):
    a, zc, norm = basis(centres)
    radial = np.exp(-np.outer(rho**2, a)) * (coef * norm)
    axial = np.exp(-a * (z[:, None] - zc)**2)
    return radial @ axial.T


x, w = np.polynomial.legendre.leggauss(60)
rho = 15 * (x + 1)
z_grid = np.arange(-55, 55.01, 0.25)
weights = np.outer(2 * np.pi * rho * 15 * w, np.full(len(z_grid), 0.25))


def integrate(f):
    return np.sum(weights * f)


H1, S1 = matrices(np.array([0.0]))
E1, C1 = eigh(H1, S1)
single = C1[:, 0]
single_grid = evaluate(single, np.array([0.0]), rho, z_grid)
assert abs(E1[0] - e_single) < 1e-4
assert abs(integrate(single_grid**2) - 1) < 1e-3
assert abs(integrate(single_grid**4) / P0 - 1) < 0.01
assert E1[1] > 0  # one bound s level per defect

print(f"effective mass: {mass:.2f} electron masses")
print(f"well width: {width*NM:.3f} nm; well depth: {depth*EV:.3f} eV")
print(f"binding energy: {-e_single*EV:.4f} eV")
print(f"decay rate kappa: {kappa/NM:.3f} 1/nm")
print(f"tail amplitude A: {A/np.sqrt(NM):.3f} nm^-1/2")
print(f"single-defect IPR P0: {P0/NM**3:.3f} nm^-3")
print(f"participation volume 1/P0: {NM**3/P0:.4f} nm^3")

# Pairs at several separations
print("R(nm) kappaR t_diag(eV) t_formula(eV) P_low/P0 P_high/P0")
for R_nm in (1.2, 1.6, 2.0):
    R = R_nm / NM
    centres = np.array([-R / 2, R / 2])
    H, S = matrices(centres)
    E, C = eigh(H, S)
    t_diag = (E[1] - E[0]) / 2
    low, high = (evaluate(C[:, k], centres, rho, z_grid) for k in (0, 1))
    P_low, P_high = integrate(low**4) / P0, integrate(high**4) / P0
    assert abs(t_diag / coupling(R) - 1) < 0.05
    assert abs(P_low - 0.5) < 0.02 and abs(P_high - 0.5) < 0.02
    print(f"{R_nm:.1f} {kappa*R:.2f} {t_diag*EV:.3e} {coupling(R)*EV:.3e}"
          f" {P_low:.4f} {P_high:.4f}")
t_far = coupling(3.0 / NM)
print(f"t at 3.0 nm (formula): {t_far*EV:.3e} eV")

# The last pair (2.0 nm) is the main example
t = coupling(R)
angles = np.arange(0, 90)
sums = []
for angle in np.radians(angles):
    one = np.cos(angle) * low + np.sin(angle) * high
    two = -np.sin(angle) * low + np.cos(angle) * high
    sums.append(integrate(one**4 + two**4) / P0)
best = int(np.argmax(sums))
assert abs(angles[best] - 45) <= 1 and abs(sums[best] / 2 - 1) < 0.01
print(f"2.0 nm pair, best rotation: {angles[best]} degrees")
print(f"mean P/P0 after rotation: {sums[best]/2:.4f}")

tail = evaluate(C[:, 0], centres, np.array([0.0]),
                R / 2 + np.array([12.0, 18.0]))[0]
pair_rate = -np.log(abs(18 * tail[1] / (12 * tail[0]))) / 6
assert abs(pair_rate / kappa - 1) < 0.05
print(f"outer decay rate of shared state: {pair_rate/NM:.3f} 1/nm")

# Control: one truly broader orbital with the same halved IPR
shallow = brentq(lambda v: radial_orbital(v)[2] - P0 / 2, 0.5 * depth, depth)
e_broad, u_broad, P_broad = radial_orbital(shallow)
i1, i2 = np.argmin(abs(r - 12)), np.argmin(abs(r - 18))
broad_rate = -np.log(u_broad[i2] / u_broad[i1]) / (r[i2] - r[i1])
assert broad_rate < 0.9 * kappa
print(f"control, single shallow defect: P/P0 = {P_broad/P0:.4f}")
print(f"control binding energy: {-e_broad*EV:.3f} eV")
print(f"control decay rate: {broad_rate/NM:.3f} 1/nm")

# Equal mixtures have the same density in either description
zero = np.zeros(n_exp)
coef_a, coef_b = np.r_[single, zero], np.r_[zero, single]
phi_a, phi_b = (evaluate(c, centres, rho, z_grid) for c in (coef_a, coef_b))
density_gap = integrate(abs(low**2 + high**2 - phi_a**2 - phi_b**2)) / 2
assert density_gap < 0.01
print(f"integrated density difference of mixtures: {density_gap:.1e}")

# A state prepared on one site moves to the other in pi/(2t)
transfer_time = np.pi / (2 * t)
amplitude = np.sum((C.T @ S @ coef_b) * (C.T @ S @ coef_a)
                   * np.exp(-1j * (E - E[0]) * transfer_time))
assert abs(amplitude)**2 > 0.98
print(f"transfer time at 2.0 nm: {transfer_time*TIME_AU*1e12:.2f} ps")
print(f"transferred probability: {abs(amplitude)**2:.4f}")
print(f"transfer time at 3.0 nm: {np.pi/(2*t_far)*TIME_AU*1e9:.2f} ns")

# Field along the pair axis: detuning F R
print("field(kV/cm) detuning/(2t) P/P0_diag P/P0_formula")
for ratio in (0.5, 1.0, 2.0, 5.0):
    field = 2 * t * ratio / R
    state = eigh(*matrices(centres, field))[1][:, 0]
    P_num = integrate(evaluate(state, centres, rho, z_grid)**4) / P0
    P_formula = ipr_ratio(field * R, t)
    assert abs(P_num - P_formula) < 0.02
    print(f"{field/MV_CM*1000:.3f} {ratio:.1f} {P_num:.4f} {P_formula:.4f}")
state = eigh(*matrices(centres, MV_CM))[1][:, 0]
P_use = integrate(evaluate(state, centres, rho, z_grid)**4) / P0
assert abs(P_use - 1) < 0.02
print(f"detuning at 1 MV/cm: {MV_CM*R*EV:.3f} eV; P/P0: {P_use:.4f}")

# Exact degeneracy leaves the choice of eigenvectors to the solver
site_ipr = []
for tiny in (0.0, 1e-12):
    vectors = np.linalg.eigh(np.array([[-2.0, -tiny], [-tiny, -2.0]]))[1]
    site_ipr.append(np.sum(vectors[:, 0]**4))
assert abs(site_ipr[0] - 1) < 1e-9 and abs(site_ipr[1] - 0.5) < 1e-6
print(f"solver's site IPR, t = 0: {site_ipr[0]:.3f}")
print(f"solver's site IPR, t = 1e-12 eV: {site_ipr[1]:.3f}")

# Fraction of resonant pairs for independent Gaussian site energies
rng = np.random.default_rng(7)
samples = rng.normal(size=(400000, 2))
fraction = np.mean(abs(samples[:, 0] - samples[:, 1]) < 2 * 0.5)
assert abs(fraction - erf(0.5)) < 0.005  # over five sampling errors
sigma = 0.1 / EV
print(f"site-energy spread (rough): {sigma*EV:.2f} eV")
print(f"fraction of 2.0 nm pairs with |D|<2t: {erf(t/sigma):.2e}")


# Classical lattice relaxation, minimized directly (energies in units of t)
def relaxed_ipr(relaxation):
    g = np.sqrt(2 * relaxation)

    def levels(q):
        return np.linalg.eigh(np.array([[-g * q[0], -1], [-1, -g * q[1]]]))

    found = minimize(lambda q: 0.5 * np.dot(q, q) + levels(q)[0][0],
                     [g, 0.1 * g], method="Nelder-Mead",
                     options={"xatol": 1e-8, "fatol": 1e-13, "maxiter": 4000})
    return np.sum(levels(found.x)[1][:, 0]**4)


weak, strong = relaxed_ipr(0.8), relaxed_ipr(2.0)
assert abs(weak - 0.5) < 1e-3
assert abs(strong - (1 - 1 / (2 * 2.0**2))) < 1e-3
print(f"P/P0 for relaxation energy 0.8 t: {weak:.4f}")
print(f"P/P0 for relaxation energy 2.0 t: {strong:.4f}")
relax = 0.5 / EV
print(f"relaxation energy (rough): {relax*EV:.2f} eV")
print(f"relaxation energy / t at 2.0 nm: {relax/t:.2e}")

# Sizes of other neglected effects for the 2.0 nm pair
kT = sc.k * 378 / sc.e / EV
permittivity, gap = 2.7, 8.0 / EV
print(f"kT at 378 K: {kT*EV:.4f} eV; 2t/kT: {2*t/kT:.2e}")
print(f"binding energy/kT: {binding/kT:.1f}")
print(f"relative permittivity (rough): {permittivity:.1f}")
print(f"repulsion of electrons on the two sites: "
      f"{EV/(permittivity*R):.3f} eV")
emission = 4 * np.sqrt(2 * mass) * binding**1.5 / (3 * MV_CM)
print(f"field-emission exponent at 1 MV/cm: {emission:.1f}")
kappa_ratio = np.sqrt(1 - binding / gap)
print(f"band gap (rough): {gap*EV:.1f} eV")
print(f"two-band kappa / parabolic kappa: {kappa_ratio:.3f}")
print(f"resulting factor in exp(-kappa R): "
      f"{np.exp(kappa*R*(1-kappa_ratio)):.2f}")
print("success")
```

Running it gives:

```
effective mass: 0.50 electron masses
well width: 0.250 nm; well depth: 9.946 eV
binding energy: 2.0000 eV
decay rate kappa: 5.123 1/nm
tail amplitude A: 2.242 nm^-1/2
single-defect IPR P0: 7.731 nm^-3
participation volume 1/P0: 0.1293 nm^3
R(nm) kappaR t_diag(eV) t_formula(eV) P_low/P0 P_high/P0
1.2 6.15 8.575e-03 8.575e-03 0.4922 0.5080
1.6 8.20 8.286e-04 8.286e-04 0.4988 0.5012
2.0 10.25 8.540e-05 8.540e-05 0.4998 0.5002
t at 3.0 nm (formula): 3.391e-07 eV
2.0 nm pair, best rotation: 45 degrees
mean P/P0 after rotation: 1.0000
outer decay rate of shared state: 5.124 1/nm
control, single shallow defect: P/P0 = 0.5000
control binding energy: 0.731 eV
control decay rate: 3.096 1/nm
integrated density difference of mixtures: 2.2e-07
transfer time at 2.0 nm: 12.11 ps
transferred probability: 1.0000
transfer time at 3.0 nm: 3.05 ns
field(kV/cm) detuning/(2t) P/P0_diag P/P0_formula
0.427 0.5 0.5998 0.6000
0.854 1.0 0.7499 0.7500
1.708 2.0 0.8999 0.9000
4.270 5.0 0.9807 0.9808
detuning at 1 MV/cm: 0.200 eV; P/P0: 1.0000
solver's site IPR, t = 0: 1.000
solver's site IPR, t = 1e-12 eV: 0.500
site-energy spread (rough): 0.10 eV
fraction of 2.0 nm pairs with |D|<2t: 9.64e-04
P/P0 for relaxation energy 0.8 t: 0.5000
P/P0 for relaxation energy 2.0 t: 0.8750
relaxation energy (rough): 0.50 eV
relaxation energy / t at 2.0 nm: 5.86e+03
kT at 378 K: 0.0326 eV; 2t/kT: 5.24e-03
binding energy/kT: 61.4
relative permittivity (rough): 2.7
repulsion of electrons on the two sites: 0.267 eV
field-emission exponent at 1 MV/cm: 136.6
band gap (rough): 8.0 eV
two-band kappa / parabolic kappa: 0.866
resulting factor in exp(-kappa R): 3.95
success
```
